# Gap between the charge-sheet and quasi-Fermi forms of the drain current

## 1. Premises and conventions

n-channel transistor on a uniformly doped p-type substrate, source tied to the substrate. $x$ runs into the semiconductor, $y$ from source ($y=0$) to drain ($y=L$). $W$ is the channel width, $e$ the elementary charge, $\phi_t=k_BT/e$, and $I>0$ flows from drain to source.

- **P1.** Gradual channel: Poisson's equation is solved along $x$ alone. The potential $\psi$ is zero in the neutral substrate and $\psi_s$ at the surface.
- **P2.** Boltzmann statistics. The hole quasi-Fermi potential is constant. The electron quasi-Fermi potential exceeds it by $V(y)$, which does not depend on $x$, with $V(0)=0$ and $V(L)=V_{DS}$. Hence
$$n=N_a\exp\frac{\psi-2\phi_F-V}{\phi_t},$$
where $N_a$ is the acceptor density and $N_a\exp(-2\phi_F/\phi_t)$ the equilibrium electron density of the substrate.
- **P3.** Acceptors are fully ionised. Holes are absent between the surface and the depletion edge, where $\psi=0$ and the field vanishes.
- **P4.** $1$ is dropped against $\exp(\psi_s/\phi_t)$.
- **P5.** Charge sheet: the depletion charge is that of a layer free of electrons with the same band bending $\psi_s$. The remainder of the semiconductor charge is the inversion charge $Q_i$.
- **P6.** The mobility $\mu$ is constant, the Einstein relation holds, and there is no generation, recombination or gate leakage. The current is steady, so $I$ does not depend on $y$.

With oxide capacitance per area $C_{ox}$, charges per area are written as positive voltages:
$$q_s=\frac{|Q_s|}{C_{ox}},\qquad q_b=\frac{|Q_b|}{C_{ox}},\qquad q_i=\frac{|Q_i|}{C_{ox}}=q_s-q_b .$$
Here $Q_s$ is the total semiconductor charge and $Q_b$ the depletion charge. The gate drive is $u=V_{GB}-V_{FB}$, with $V_{GB}$ the gate-to-substrate voltage and $V_{FB}$ the flat-band voltage. The treatment covers $\psi_s>0$ and $q_i>0$.

## 2. Surface-potential equation

Let $\varepsilon_s$ be the permittivity of the semiconductor. By P1–P3,
$$\frac{d^2\psi}{dx^2}=\frac{e}{\varepsilon_s}(N_a+n).$$
Multiply by $2\,d\psi/dx$ and integrate from the depletion edge to the surface. The surface field $E_s$ obeys
$$E_s^2=\frac{2eN_a}{\varepsilon_s}\int_0^{\psi_s}\left[1+\exp\frac{\psi-2\phi_F-V}{\phi_t}\right]d\psi .$$
The integral equals
$$\psi_s+\phi_t\exp\left(-\frac{2\phi_F+V}{\phi_t}\right)\left[\exp\frac{\psi_s}{\phi_t}-1\right].$$
Gauss's law gives $|Q_s|=\varepsilon_sE_s$. Define
$$\gamma=\frac{\sqrt{2e\varepsilon_sN_a}}{C_{ox}} .$$
With P4,
$$q_s^2=\gamma^2\left[\psi_s+\phi_t\exp\frac{\psi_s-2\phi_F-V}{\phi_t}\right].\tag{1}$$
The voltage balance across the oxide gives $q_s=u-\psi_s$. By P5, the electron-free layer has
$$q_b=\gamma\sqrt{\psi_s},\qquad q_i=u-\psi_s-\gamma\sqrt{\psi_s}.\tag{2}$$

## 3. Two forms of the current

**Quasi-Fermi form.** The electron current density is proportional to the gradient of the electron quasi-Fermi potential. By P2 this gradient is $dV/dy$ at every depth. Integrating over depth and using the sheet charge $Q_i$ for the electron charge,
$$I_{QF}=\mu WC_{ox}\,q_i\frac{dV}{dy}.$$
Since $I_{QF}$ does not depend on $y$,
$$I_{QF}=\mu\frac WL C_{ox}\int_0^{V_{DS}}q_i\,dV.\tag{3}$$

**Charge-sheet form (Brews).** All electrons are placed at potential $\psi_s$. Drift contributes $\mu WC_{ox}q_i\,d\psi_s/dy$. Diffusion, with diffusivity $\mu\phi_t$, contributes $-\mu WC_{ox}\phi_t\,dq_i/dy$. Thus
$$I_{CS}=\mu\frac WL C_{ox}\left[\int_{\psi_0}^{\psi_L}q_i\,d\psi_s-\phi_t\int_{\psi_0}^{\psi_L}dq_i\right].\tag{4}$$
Both forms use (2) and the same end values: $\psi_0$ and $\psi_L$ solve (1) at $V=0$ and $V=V_{DS}$.

## 4. The differential identity

Subtract $q_b^2=\gamma^2\psi_s$ from (1) and factor the left side:
$$q_i(q_s+q_b)=\gamma^2\phi_t\exp\frac{\psi_s-2\phi_F-V}{\phi_t}.\tag{5}$$
Take the logarithmic differential along the channel, at fixed $u$:
$$d\ln q_i+d\ln(q_s+q_b)=\frac{d\psi_s-dV}{\phi_t}.$$
Multiply by $\phi_tq_i$, use $q_i\,d\ln q_i=dq_i$, and solve for $q_i\,dV$:
$$\boxed{q_i\,dV=q_i\,d\psi_s-\phi_t\,dq_i-\phi_t\,q_i\,d\ln(q_s+q_b)}\tag{6}$$
The first two terms form the integrand of (4). The last term is the gap.

**Meaning of the gap.** Let $n_s$ be the electron density at the surface and define a layer thickness by $|Q_i|=e\,n_s\,t_i$. Equation (5), with the definition of $\gamma$, gives
$$t_i=\frac{2\varepsilon_s\phi_t}{C_{ox}(q_s+q_b)}.\tag{7}$$
The last term of (6) is therefore $+\phi_tq_i\,d\ln t_i$. The two forms differ because $t_i$ varies along the channel. If $t_i$ were constant, they would coincide.

## 5. Sign and size of the gap

Let
$$k=\frac{dq_b}{d\psi_s}=\frac{\gamma}{2\sqrt{\psi_s}},\qquad F=\frac{q_i}{q_s+q_b}=\frac{q_i}{q_i+2q_b}.$$
Here $k$ is the ratio of depletion to oxide capacitance. From (2),
$$dq_i=-(1+k)\,d\psi_s,\qquad d(q_s+q_b)=-(1-k)\,d\psi_s .$$
Identity (6) becomes
$$q_i\,dV=\left[q_i+\phi_t(1+k)+\phi_tF(1-k)\right]d\psi_s.\tag{8}$$
Since $0<F<1$, the bracket is positive, so $\psi_s$ rises with $V$. If $k<1$ along the channel, equivalently $\psi_s>\gamma^2/4$, the gap term is positive and $I_{QF}>I_{CS}$.

The ratio of the gap term to the diffusion term is
$$r=\frac{q_i}{q_i+2q_b}\,\frac{1-k}{1+k}.\tag{9}$$

- **Weak inversion,** $q_i\ll q_b$: $r\to\dfrac{q_i}{2q_b}\dfrac{1-k}{1+k}$, which vanishes with $q_i/q_b$.
- **Strong inversion,** $q_i\gg q_b$: $r\to\dfrac{1-k}{1+k}$. The gap doubles the $\phi_t$ term if, in addition, $k\ll1$. At finite $k<1$ it adds less than that.

**Small drain voltage.** As $V_{DS}\to0$, each integral tends to its integrand at the source times $\psi_L-\psi_0$. The fraction of $I_{QF}$ missing from $I_{CS}$ tends to
$$\delta=\frac{\phi_tF(1-k)}{q_i+\phi_t(1+k)+\phi_tF(1-k)}.\tag{10}$$
For $k<1$, dropping positive terms from the denominator gives two bounds:
$$\delta<r,\qquad \delta<\frac{\phi_t(1-k)}{q_s+q_b}.$$
The first makes $\delta$ small in weak inversion. The second makes it small once $q_s\gg\phi_t$. In strong inversion a large correction to the diffusion term can thus be a small correction to the current, because drift carries most of it.

## 6. Integrated gap

From (3), (4) and (8),
$$I_{QF}-I_{CS}=\mu\frac WL C_{ox}\phi_t\int_{\psi_0}^{\psi_L}F(1-k)\,d\psi_s .$$
Substitute $s=\sqrt{\psi_s}$, so that $(1-k)\,d\psi_s=(2s-\gamma)\,ds$. Put $S=q_s+q_b=u-s^2+\gamma s$. Since $q_i=S-2\gamma s$,
$$\int F(1-k)\,d\psi_s=\int(2s-\gamma)\,ds-2\gamma\int\frac{s(2s-\gamma)}{S}\,ds .$$
Polynomial division gives
$$\frac{s(2s-\gamma)}{S}=-2+\frac{2u+\gamma s}{S}.$$
Complete the square with $z=s-\gamma/2$ and $D=\sqrt{u+\gamma^2/4}$. Then $S=D^2-z^2$ and $2u+\gamma s=2D^2+\gamma z$, so
$$\int\frac{2u+\gamma s}{S}\,ds=2D\,\operatorname{artanh}\frac zD-\frac\gamma2\ln S .$$
Because $S>0$, $|z|<D$ and the inverse hyperbolic tangent is real. Collecting terms gives the antiderivative
$$A(\psi_s)=\psi_s+3\gamma\sqrt{\psi_s}+\gamma^2\ln S-4\gamma D\,\operatorname{artanh}\frac{\sqrt{\psi_s}-\gamma/2}{D}.\tag{11}$$
$A$ enters through differences, so the unit inside the logarithm cancels. The gap is
$$\boxed{I_{QF}-I_{CS}=\mu\frac WL C_{ox}\phi_t\,[A(\psi_L)-A(\psi_0)]}\tag{12}$$
The charge-sheet part follows from (2) and (4):
$$I_{CS}=\mu\frac WL C_{ox}\left[u\psi_s-\frac{\psi_s^2}{2}-\frac23\gamma\psi_s^{3/2}+\phi_t\left(\psi_s+\gamma\sqrt{\psi_s}\right)\right]_{\psi_0}^{\psi_L}.\tag{13}$$

## 7. Illustration: mobility extraction in a silicon device

**Data.** $T=$ 300 K and $V_{DS}=$ 10 mV. The static dielectric constant of Si is 11.7 (300 K, compiled value, Ioffe Institute). The model device has these assumed parameters: $N_a=$ 10¹⁷ cm$^{-3}$, $\phi_F=$ 0.42 V, oxide thickness 5 nm and relative oxide permittivity 3.9. These give

- $\phi_t=$ 25.9 mV
- $C_{ox}=$ 0.691 µF/cm²
- $\gamma=$ 0.264 V$^{1/2}$

**Calculation.** Solve (1) with $q_s=u-\psi_s$ at both channel ends for three gate drives, then apply (12) and (13). The columns $\psi_0$, $q_i/q_b$ and $r$ refer to the source. The last column is $(I_{QF}-I_{CS})/I_{QF}$ at the stated drain voltage.

| $u$ (V) | $\psi_0$ (V) | $q_i/q_b$ | $r$ | missing fraction (%) |
|---|---|---|---|---|
| 1.0 | 0.768 | 0.00106 | 3.90 × 10⁻⁴ | 0.0326 |
| 1.4 | 0.952 | 0.742 | 0.206 | 2.68 |
| 2.5 | 1.02 | 4.54 | 0.534 | 1.25 |

The first row has $\psi_0<2\phi_F$, the other two $\psi_0>2\phi_F$. The ratio $r$ grows from row to row, while the missing fraction is largest in the middle row. In the last row, the small-voltage formula (10) gives 1.24 %.

In that row, the thickness (7) grows from 0.4447 nm at the source to 0.4468 nm at the drain. This widening is the origin of the gap.

**Extracted mobility.** Take $W/L=$ 10 and an assumed current reading of 0.025 mA at $u=$ 2.5 V. Dividing the reading by $(W/L)C_{ox}$ times the relevant integral gives

- quasi-Fermi form: $\mu=$ 300.4 cm²/(V s)
- charge-sheet form: $\mu=$ 304.2 cm²/(V s)

For this model device, the charge-sheet form raises the extracted mobility by 1.26 %, because its smaller integral must account for the same current.